# Landau–Zener efficiency of ramped and adiabatic cross-polarisation

## Premises and conventions

Two spins 1/2, $I$ and $S$, with gyromagnetic ratios $\gamma_I$ and $\gamma_S$, lie a fixed distance $r$ apart. The sample spins at the angular frequency $\omega_r$ about an axis inclined to the static field at the magic angle $\theta_m$, with $\cos\theta_m=1/\sqrt3$. Hamiltonians are divided by $\hbar$, so that $i\dot\psi=H\psi$ and all couplings are angular frequencies.

The static field is taken to be high enough for the secular and rotating-wave approximations, and each spin is irradiated on resonance. In the doubly rotating frame

$$H=\omega_{1I}(t)\,I_x+\omega_{1S}\,S_x+A(t)\,I_zS_z,\qquad A=d\,(1-3\cos^2\Theta),\qquad d=\frac{\mu_0\gamma_I\gamma_S\hbar}{4\pi r^3}. \tag{1}$$

Here $\Theta$ is the angle between the internuclear vector and the static field. The radio-frequency (rf) phases are chosen so that the nutation frequencies $\omega_{1I}$ and $\omega_{1S}$ are positive. The model contains no further spins, no chemical shifts and no relaxation.

The polarisation of a spin is twice the expectation value of its component along its rf field. The contact begins abruptly, with the polarisation $\Pi_0$ on $I$ and none on $S$. A powder is an isotropic distribution of internuclear vectors, and $\langle\dots\rangle$ denotes the average over it.

## Problem 1. The dipolar coupling in the rotor

The internuclear vector makes the angle $\beta$ with the rotor axis. Its azimuth $\varphi=\omega_rt+\varphi_0$ is measured from the plane that contains the rotor axis and the static field. Write $A(t)$ as a Fourier series in $\varphi$.

**Solution.** The spherical law of cosines gives

$$\cos\Theta=\frac{1}{\sqrt3}\cos\beta+\sqrt{\frac23}\,\sin\beta\cos\varphi ,$$

and therefore

$$3\cos^2\Theta=\cos^2\beta+\sqrt2\,\sin2\beta\cos\varphi+2\sin^2\beta\cos^2\varphi .$$

With $2\cos^2\varphi=1+\cos2\varphi$, the constant terms add up to 1 and cancel in $1-3\cos^2\Theta$. Hence

$$A(t)=A_1\cos\varphi+A_2\cos2\varphi,\qquad A_1=-\sqrt2\,d\sin2\beta,\qquad A_2=-d\sin^2\beta . \tag{2}$$

The coupling has zero mean and oscillates at $\omega_r$ and $2\omega_r$.

## Problem 2. Reduction to a two-level system

(a) Split the Hamiltonian into a zero-quantum (ZQ) and a double-quantum (DQ) part.

(b) Find the average Hamiltonian near the matching condition $\omega_{1I}-\omega_{1S}=n\omega_r$, with $n=1$ or $2$.

(c) Relate the polarisation of $S$ to a transition probability.

**Solution.** (a) Rotate the axes of both spins about $y$ so that the rf fields point along the new $z$ axis. Then $I_x\to I_z$ and $I_z\to-I_x$, and likewise for $S$, which gives

$$H=\omega_{1I}I_z+\omega_{1S}S_z+A\,I_xS_x .$$

Define the ZQ operators

$$J_z=\tfrac12(I_z-S_z),\qquad J_x=I_xS_x+I_yS_y,\qquad J_y=I_yS_x-I_xS_y ,$$

and the DQ operators $K_z=\tfrac12(I_z+S_z)$ and $K_x=I_xS_x-I_yS_y$. In the basis $|{\uparrow\downarrow}\rangle,|{\downarrow\uparrow}\rangle$, where the first arrow refers to $I$, the $J_k$ are the spin matrices $\sigma_k/2$, and they annihilate $|{\uparrow\uparrow}\rangle$ and $|{\downarrow\downarrow}\rangle$. For the $K_k$ the two pairs of states exchange roles, so every $J_k$ commutes with every $K_l$. Since $I_xS_x=\tfrac12(J_x+K_x)$,

$$H=\left(\Delta\,J_z+\tfrac12A\,J_x\right)+\left(\Sigma\,K_z+\tfrac12A\,K_x\right),\qquad \Delta=\omega_{1I}-\omega_{1S},\quad \Sigma=\omega_{1I}+\omega_{1S}. \tag{3}$$

(b) Transform the ZQ part to the frame defined by $\psi=e^{-in\varphi J_z}\psi'$. With the mismatch $D(t)=\Delta(t)-n\omega_r$,

$$H'=D\,J_z+\tfrac12A(t)\,(J_x\cos n\varphi-J_y\sin n\varphi).$$

We take as premises

$$|d|\ll\omega_r,\qquad |D|\ll\omega_r,\qquad \Sigma-2\omega_r\gg|d| ,$$

and replace the coupling by its first-order average. By (2), the mean of $A\cos n\varphi$ over a rotor period is $A_n/2$, and that of $A\sin n\varphi$ is zero. The result is

$$H_{\rm ZQ}=D(t)\,J_z+w\,J_x,\qquad w=\frac{A_n}{4}. \tag{4}$$

In the frame that rotates about $K_z$ at the rate $\Sigma$, the DQ coupling oscillates at $\Sigma\pm\omega_r$ and $\Sigma\pm2\omega_r$. By the third premise it averages to zero, and the populations of $|{\uparrow\uparrow}\rangle$ and $|{\downarrow\downarrow}\rangle$ stay constant.

A rotation by $\pi$ about $J_z$ reverses the sign of $w$ and leaves populations unchanged, so we take $w\ge0$ from here on. For $n=1$, the condition used in all powder averages below,

$$w=w_m\,|\sin2\beta|,\qquad w_m=\frac{|d|}{2\sqrt2}. \tag{5}$$

This coupling is independent of $\varphi_0$.

(c) Initially the two states with $I$ up each have the population $(1+\Pi_0)/4$, and the two with $I$ down each have $(1-\Pi_0)/4$. Let $P$ be the probability that the evolution under (4) takes $|{\uparrow\downarrow}\rangle$ into $|{\downarrow\uparrow}\rangle$. By unitarity the reverse transition has the same probability, so the net population that moves is $P\,\Pi_0/2$. Each unit of moved population raises the polarisation of $S$ by 2 and lowers that of $I$ by 2:

$$\Pi_S=P\,\Pi_0,\qquad \Pi_I=(1-P)\,\Pi_0 . \tag{6}$$

Thus $P$ is the transferred fraction for one crystallite. The powder efficiency is defined as $\eta=\langle P\rangle$.

## Problem 3. Contact at fixed mismatch

(a) Find $P(t)$ for constant $D$.

(b) Reduce the powder average of a function of $|\sin2\beta|$ to an integral without trigonometric functions.

(c) Find the first maximum of $\eta(t)$ at $D=0$.

**Solution.** (a) Let $\Omega=\sqrt{D^2+w^2}$. In the ZQ subspace $H_{\rm ZQ}^2=\Omega^2/4$, so

$$e^{-iH_{\rm ZQ}t}=\cos\frac{\Omega t}{2}-i\,\frac{D\sigma_z+w\sigma_x}{\Omega}\,\sin\frac{\Omega t}{2}.$$

The squared modulus of the off-diagonal element is

$$P=\frac{w^2}{w^2+D^2}\,\sin^2\frac{\Omega t}{2}\le\frac{w^2}{w^2+D^2}. \tag{7}$$

(b) For a function $g(|\sin2\beta|)$ the two hemispheres contribute equally, and the average is $\int_0^{\pi/2}g(\sin2\beta)\sin\beta\,d\beta$. The substitution $\beta\to\pi/2-\beta$ leaves $g$ unchanged and turns the weight $\sin\beta$ into $\cos\beta$. The weight may therefore be replaced by $\tfrac12(\sin\beta+\cos\beta)$.

Put $v=\sin\beta-\cos\beta$. Then $dv=(\sin\beta+\cos\beta)\,d\beta$ and $\sin2\beta=1-v^2$, and $v$ runs from $-1$ to $1$. The integrand is even in $v$, so

$$\langle g\rangle=\int_0^1g(1-v^2)\,dv . \tag{8}$$

In particular $\langle w^2\rangle=w_m^2\int_0^1(1-v^2)^2dv=\tfrac{8}{15}w_m^2$.

(c) With $x=w_mt$, equations (7) and (8) give

$$\eta=\int_0^1\sin^2\frac{x(1-v^2)}{2}\,dv,\qquad \frac{d\eta}{dx}=\frac12\int_0^1(1-v^2)\sin\!\left[x(1-v^2)\right]dv .$$

The derivative is positive for $0<x\le\pi$, because its integrand is. Numerical solution places its first zero at $x=$ 3.78, where $\eta=$ 0.733. The maximum lies below 1 because crystallites with different $w$ reach complete transfer at different times.

## Problem 4. A linear sweep

Let $D=Rt$ with a constant rate $R>0$.

(a) Find $P$ for a sweep from $t_1<0$ to $t_2>0$. Specialise to a sweep from $-D_0$ to $D_0$ in the time $T$.

(b) Find the limit of $P$ when both ends move far from the matching condition at fixed $w$ and $R$.

**Solution.** (a) The amplitudes $a$ and $b$ of $|{\uparrow\downarrow}\rangle$ and $|{\downarrow\uparrow}\rangle$ obey

$$i\dot a=\tfrac12(Rt\,a+w\,b),\qquad i\dot b=\tfrac12(w\,a-Rt\,b).$$

For $w=0$ there is no transfer. For $w>0$ put $b=e^{iRt^2/4}B(t)$. The second equation gives $a=(2i/w)\,e^{iRt^2/4}\dot B$, and the first then becomes

$$\ddot B+iRt\,\dot B+\tfrac14w^2B=0 .$$

Introduce

$$\delta=\frac{w^2}{4R},\qquad y=\frac{Rt^2}{2}=\frac{D^2}{2R},\qquad z=-iy .$$

With primes for derivatives with respect to $z$, we have $\ddot B=-iR\,(B'+2zB'')$ and $iRt\,\dot B=2iRz\,B'$. Hence

$$zB''+\left(\tfrac12-z\right)B'+\tfrac12i\delta\,B=0 .$$

This is Kummer's equation $zB''+(c-z)B'-\alpha B=0$ with $\alpha=-i\delta/2$ and $c=1/2$. Its solution that is regular at $z=0$, and equal to 1 there, is the confluent hypergeometric function $M(\alpha,c,z)$, whose derivative is $(\alpha/c)\,M(\alpha+1,c+1,z)$. The solution with $a(0)=0$ and $b(0)=1$ is therefore $b=p(t)$, $a=q(t)$, where

$$p=e^{iy/2}M\!\left(-\tfrac{i\delta}{2},\tfrac12,-iy\right),\qquad q=-\frac{iwt}{2}\,e^{iy/2}M\!\left(1-\tfrac{i\delta}{2},\tfrac32,-iy\right). \tag{9}$$

The Hamiltonian is traceless, so the propagator is unitary with determinant 1. Its second column then fixes the first:

$$U(t,0)=\begin{pmatrix}p^*&q\\-q^*&p\end{pmatrix},\qquad |p|^2+|q|^2=1 .$$

The propagator of the sweep is $U(t_2,0)\,U(t_1,0)^\dagger$. With indices 1 and 2 for the values at $t_1$ and $t_2$, its off-diagonal element gives

$$P=\left|\,p_1^*q_2-p_2^*q_1\right|^2 . \tag{10}$$

For the symmetric sweep $R=2D_0/T$, and $y=D_0T/4$ at both ends. Since $p$ is even in $t$ and $q$ is odd,

$$P=4m(1-m),\qquad m=\left|M\!\left(-\tfrac{i\delta}{2},\tfrac12,-\tfrac{iD_0T}{4}\right)\right|^2 . \tag{11}$$

(b) Let $y\to\infty$ at fixed $\delta$. In this limit both $R/D^2=1/(2y)$ and $w^2/D^2=2\delta/y$ vanish. On the imaginary axis, with principal values of the powers, Kummer's function has the asymptotic form

$$M(\alpha,c,z)\simeq\Gamma(c)\left[\frac{(-z)^{-\alpha}}{\Gamma(c-\alpha)}+\frac{e^zz^{\alpha-c}}{\Gamma(\alpha)}\right].$$

In $p$ the second term decays as $y^{-1/2}$ and the first survives. In $q$, whose prefactor grows as $y^{1/2}$, the first term decays as $y^{-1/2}$ and the second survives. With $\zeta=\tfrac12(y+\delta\ln y)$ and constants $p_\infty$ and $q_\infty$,

$$p\simeq p_\infty e^{i\zeta},\qquad q\simeq\operatorname{sgn}(t)\,q_\infty e^{-i\zeta}.$$

Both terms in (10) then carry the same factor $e^{-i(\zeta_1+\zeta_2)}$ and add. It follows that $P\to4|p_\infty|^2(1-|p_\infty|^2)$, whether or not the sweep is symmetric.

To find $|p_\infty|$, use $|(iy)^{i\delta/2}|^2=e^{-\pi\delta/2}$ and the reflection formula $|\Gamma(\tfrac12+\tfrac{i\delta}{2})|^2=\pi/\cosh(\pi\delta/2)$:

$$|p_\infty|^2=e^{-\pi\delta/2}\cosh\frac{\pi\delta}{2}=\frac{1+e^{-\pi\delta}}{2}.$$

Thus $P\to(1+e^{-\pi\delta})(1-e^{-\pi\delta})=1-e^{-2\pi\delta}$. A rotation by $\pi$ about $J_x$ reverses $D$ and exchanges the two states, so a downward sweep gives the same probability. This is the Landau–Zener formula for cross-polarisation:

$$P_{\rm LZ}=1-\exp\!\left(-\frac{\pi w^2}{2\,|dD/dt|}\right). \tag{12}$$

Its premises are those of (4), a linear sweep through one matching condition, and $|D|\gg w$ and $D^2\gg|dD/dt|$ at both ends. A constant error in $D$ shifts the time of the crossing. It leaves (12) unchanged as long as both ends still meet these conditions on opposite sides of the crossing.

## Problem 5. Powder average of the Landau–Zener formula

Average (12) over a powder at $n=1$. Find the behaviour for fast and for slow sweeps.

**Solution.** Define the sweep parameter $\Lambda$ as the exponent in (12) for the most strongly coupled crystallites. Equations (5) and (8) give

$$\eta_{\rm LZ}=1-\int_0^1e^{-\Lambda(1-v^2)^2}dv,\qquad \Lambda=\frac{\pi w_m^2}{2R}=\frac{\pi w_m^2T}{4D_0}. \tag{13}$$

The integrand decreases with $\Lambda$ for every $v<1$, so $\eta_{\rm LZ}$ rises monotonically as the sweep is slowed. For a fast sweep, expansion of the exponential gives $\eta_{\rm LZ}=\tfrac{8}{15}\Lambda+O(\Lambda^2)$.

For a slow sweep substitute $s=1-v^2$:

$$1-\eta_{\rm LZ}=\int_0^1\frac{e^{-\Lambda s^2}}{2\sqrt{1-s}}\,ds .$$

The part with $s>1/2$ is smaller than $e^{-\Lambda/4}$. In the remaining part put $s=u/\sqrt\Lambda$. By dominated convergence, $\sqrt\Lambda$ times this part tends to $\tfrac12\int_0^\infty e^{-u^2}du=\sqrt\pi/4$. Hence

$$1-\eta_{\rm LZ}\simeq\frac14\sqrt{\frac{\pi}{\Lambda}}\qquad(\Lambda\to\infty). \tag{14}$$

The untransferred fraction of a single crystallite falls exponentially with $\Lambda$, whereas that of the powder falls as $\Lambda^{-1/2}$. The power law comes from small $s$, that is, from the crystallites near the zeros of $\sin2\beta$, whose coupling is weak.

## Problem 6. Adiabaticity and the shape of the sweep

A crystallite with $w>0$ is swept monotonically from $-D_0$ to $D_0$ during $-T/2\le t\le T/2$.

(a) Transform (4) to the frame that follows the effective field, and define an adiabaticity factor $Q$.

(b) Find the smallest value of $Q$ for a linear sweep and for a sweep that turns the effective field at a constant rate.

(c) Find the sweep with constant $Q$, and show that it maximises the smallest value of $Q$.

**Solution.** (a) Write $D=\Omega\sin\chi$ and $w=\Omega\cos\chi$, so that $D=w\tan\chi$. The angle $\chi$ runs from $-\chi_0$ to $\chi_0$, with $\tan\chi_0=D_0/w$. The rotation $V=e^{-i(\pi/2-\chi)J_y}$ takes $J_z$ into $J_z\sin\chi+J_x\cos\chi$. In the frame defined by $\psi=V\tilde\psi$ the Hamiltonian is

$$\tilde H=V^\dagger H_{\rm ZQ}V-iV^\dagger\dot V=\Omega\,J_z+\dot\chi\,J_y,\qquad \dot\chi=\frac{w\dot D}{\Omega^2}. \tag{15}$$

The first term is the splitting of the instantaneous eigenstates, and the second drives transitions between them. Their ratio defines

$$Q=\frac{\Omega}{\dot\chi}=\frac{(D^2+w^2)^{3/2}}{w\,\dot D}. \tag{16}$$

(b) For the linear sweep $\dot D=R$, and $Q$ is smallest at $D=0$:

$$Q_{\rm lin}=\frac{w^2}{R}=\frac{wT}{2\tan\chi_0}.$$

In these terms (12) reads $P_{\rm LZ}=1-e^{-\pi Q_{\rm lin}/2}$.

A constant turning rate means $\chi=2\chi_0t/T$, which is the tangent sweep $D=w\tan(2\chi_0t/T)$. Its adiabaticity $Q=\Omega T/(2\chi_0)$ varies in proportion to $\Omega$ and has the smallest value

$$Q_{\tan}=\frac{wT}{2\chi_0}.$$

(c) From $\dot\chi=\Omega/Q$ and $\Omega\cos\chi=w$ follows

$$\frac{d}{dt}\sin\chi=\frac{w}{Q}. \tag{17}$$

Constant $Q$ thus requires $\sin\chi$ to be linear in time. With the prescribed end points,

$$D(t)=w\tan(\arcsin u)=\frac{w\,u}{\sqrt{1-u^2}},\qquad u=\frac{2t}{T}\sin\chi_0,\qquad Q_{\rm c}=\frac{wT}{2\sin\chi_0}. \tag{18}$$

For any monotonic sweep with the smallest adiabaticity $Q_{\min}$, integration of (17) gives $2\sin\chi_0=\int(w/Q)\,dt\le wT/Q_{\min}$. Hence $Q_{\min}\le Q_{\rm c}$, and the sweep (18) attains this bound. The inequalities $\sin\chi_0<\chi_0<\tan\chi_0$ order the three shapes as $Q_{\rm c}>Q_{\tan}>Q_{\rm lin}$.

The shape (18) depends on the coupling $w$ for which it is designed. By (16), a crystallite with another coupling $w'$ has under the same sweep

$$Q'=Q_{\rm c}\,\frac{w}{w'}\left(\frac{D^2+w'^2}{D^2+w^2}\right)^{3/2}. \tag{19}$$

This varies along the sweep and equals $Q_{\rm c}(w'/w)^2$ at the crossing.

## Problem 7. Transfer at constant adiabaticity and the adiabatic limit

(a) Find $P$ for the sweep (18) and the crystallite for which it is designed.

(b) Find $P$ for a smooth sweep of fixed shape from $-D_0$ to $D_0$ as $T\to\infty$. State when the transfer becomes complete, for one crystallite and for the powder.

**Solution.** (a) At constant $Q=Q_{\rm c}$, equation (15) becomes $\tilde H=\dot\chi\,(QJ_z+J_y)$. This Hamiltonian has a fixed axis, so it commutes with itself at different times. Its propagator is

$$W=e^{-2i\chi_0(QJ_z+J_y)}=\cos\xi-i\,\frac{Q\sigma_z+\sigma_y}{\sqrt{1+Q^2}}\,\sin\xi,\qquad \xi=\chi_0\sqrt{1+Q^2}.$$

In the frame of (4) the propagator is

$$U=V(T/2)\,W\,V^\dagger(-T/2)=e^{-i\pi J_y/2}\left[e^{i\chi_0J_y}\,W\,e^{i\chi_0J_y}\right]e^{i\pi J_y/2}.$$

Because $\sigma_z$ anticommutes with $\sigma_y$, the $\sigma_z$ term of $W$ is unchanged inside the bracket. The outer rotation turns it into a $\sigma_x$ term, which is off-diagonal. The other two terms of $W$ commute with $\sigma_y$ and are multiplied by $\cos\chi_0+i\sigma_y\sin\chi_0$. Since $\sigma_y$ is also off-diagonal, the diagonal element of $U$ is the coefficient of the unit matrix in this product. Its square is $1-P$:

$$P=1-\left(\cos\chi_0\cos\xi+\frac{\sin\chi_0\sin\xi}{\sqrt{1+Q^2}}\right)^2 . \tag{20}$$

The Cauchy–Schwarz inequality gives

$$1-P\le\frac{w^2}{w^2+D_0^2}+\frac{\sin^2\chi_0}{1+Q^2}. \tag{21}$$

The first term is set by the width of the sweep, and the second decreases as the sweep is slowed.

(b) For $w>0$ the splitting $\Omega\ge w$ stays open, so the adiabatic theorem applies. As $T\to\infty$, the propagator $W$ approaches $e^{-i\Phi J_z}$ with $\Phi=\int\Omega\,dt$. The argument of part (a) then gives the diagonal element $\cos\chi_0\cos(\Phi/2)$, and

$$P\simeq1-\frac{w^2}{w^2+D_0^2}\,\cos^2\frac{\Phi}{2}. \tag{22}$$

At a finite width the transfer therefore oscillates with $T$ between $D_0^2/(D_0^2+w^2)$ and 1. The oscillation arises because the initial states are not eigenstates of (4) at $D=-D_0$.

The transfer tends to 1 for every crystallite with $w\ne0$ if the limit $T\to\infty$ is followed by $D_0/w\to\infty$. Together with the premises of (4), this calls for $w\ll D_0\ll\omega_r$.

The orientations with $w=0$ have measure zero in the powder. Since $0\le P\le1$, Fatou's lemma and (22) give

$$\liminf_{T\to\infty}\eta\ \ge\ 1-\left\langle\frac{w^2}{w^2+D_0^2}\right\rangle\ \ge\ 1-\frac{8\,w_m^2}{15\,D_0^2}. \tag{23}$$

## Problem 8. A remote ²⁹Si–¹H pair on a silica surface

Model a proton ($I$) and a ²⁹Si nucleus ($S$) on a silica surface as an isolated, rigid pair with $r=$ 3 Å, oriented isotropically. Use the assumed round values $|\gamma_I|/2\pi=$ 43 MHz/T and $|\gamma_S|/2\pi=$ 8.5 MHz/T. All results below belong to this model.

The rotor frequency is $\omega_r/2\pi=$ 20 kHz, and $\omega_{1S}/2\pi=$ 50 kHz. The proton field is swept symmetrically through the $n=1$ condition with $D_0/2\pi=$ 2 kHz.

(a) Find $d$ and $w_m$, and evaluate the ratios that enter the premises.

(b) Find the first maximum of the powder efficiency at fixed matching.

(c) Evaluate linear ramps of 5, 10, 20 and 30 ms. From (13), find the ramp times that equal the result of (b) and that give an efficiency of 0.9.

(d) Compare the fixed contact with the ramp of 20 ms when the proton nutation frequency is too high by $\varepsilon/2\pi=$ 500 Hz.

(e) Design a sweep of constant adiabaticity lasting 5 ms for $\beta=\pi/4$, and give the adiabatic limits.

**Solution.** (a) Equations (1) and (5) give $|d|/2\pi=$ 897 Hz and $w_m/2\pi=$ 317 Hz. The signs of the gyromagnetic ratios drop out, because $P$ is independent of the sign of $w$.

The proton nutation frequency runs from 68 to 72 kHz. Since $D_0<\omega_r$, the sweep crosses the $n=1$ condition and no other. The three ratios that (4) takes as small are:

- $|d|/\omega_r=$ 0.045;
- $D_0/\omega_r=$ 0.10;
- $|d|/(\Sigma-2\omega_r)=$ 0.011, at the lowest value of $\Sigma$.

Equation (12) takes two further ratios as small. They are $w_m/D_0=$ 0.16 and $R/D_0^2=2/(D_0T)$, which is 0.032 for the shortest ramp.

(b) By Problem 3, the first maximum occurs at $t=$ 1.90 ms, with $\eta=$ 0.733.

(c) The table lists the transfer at $\beta=\pi/4$, where $w=w_m$, and the powder efficiency. The Landau–Zener columns follow from (12) and (13). The finite-ramp columns follow from (11), with $\delta=\Lambda(1-v^2)^2/2\pi$ in the average (8), and so include the effect of the end points.

| $T$ (ms) | $\Lambda$ | $P_{\rm LZ}$ at $\pi/4$ | $P$ at $\pi/4$, finite ramp | $\eta_{\rm LZ}$ | $\eta$, finite ramp |
|---|---|---|---|---|---|
| 5 | 1.24 | 0.711 | 0.721 | 0.433 | 0.462 |
| 10 | 2.48 | 0.916 | 0.976 | 0.619 | 0.642 |
| 20 | 4.96 | 0.993 | 0.987 | 0.760 | 0.773 |
| 30 | 7.44 | 0.999 | 0.988 | 0.814 | 0.811 |

Equation (13) equals the result of (b) at $\Lambda=$ 4.21. The corresponding ramp time $T=4D_0\Lambda/(\pi w_m^2)$ is 17.0 ms, which is 8.9 times the best fixed contact time.

The efficiency 0.9 requires $\Lambda=$ 22.5, or $T=$ 90.6 ms. For that ramp the finite formula (11) gives $\eta=$ 0.896. Since $w_m\propto r^{-3}$, the ramp time for a given $\eta_{\rm LZ}$ and $D_0$ grows as $r^6$, whereas the best fixed contact time grows as $r^3$.

Suppose that $\Pi_0$ is the equilibrium polarisation of the protons. By Curie's law, valid in the high-temperature limit, equilibrium polarisations are proportional to $|\gamma|$. The ²⁹Si polarisation is then $\eta\,|\gamma_I/\gamma_S|$ times its own equilibrium value. For the finite ramp of 20 ms this factor is 3.91.

(d) The fixed contact now has $D=\varepsilon$. By (7) and (8), at any contact time

$$\eta\le\int_0^1\frac{w_m^2(1-v^2)^2}{w_m^2(1-v^2)^2+\varepsilon^2}\,dv ,$$

and this bound is 0.165.

The ramp now runs from $-D_0+\varepsilon$ to $D_0+\varepsilon$ and still crosses the matching condition, because $\varepsilon<D_0$. Its Landau–Zener efficiency remains 0.760. The powder average of the finite formula (10), with $y_1=(D_0-\varepsilon)^2/2R$ and $y_2=(D_0+\varepsilon)^2/2R$, is 0.737, compared with 0.773 without the error. With this error the ramp transfers more than three times as much as any fixed contact.

(e) For $w=w_m$ the end angle is $\chi_0=$ 1.41 rad. The required sweep is (18) with $w=w_m$ and $\sin\chi_0=$ 0.988. At $T=$ 5 ms the three shapes of Problem 6 have

- $Q_{\rm lin}=$ 0.790 for the linear ramp;
- $Q_{\tan}=$ 3.52 for the tangent sweep;
- $Q_{\rm c}=$ 5.04 for constant adiabaticity.

A linear ramp would have to be longer by the factor $1/\cos\chi_0=$ 6.39 to reach $Q_{\rm c}$ at the crossing.

Equation (20) gives $P=$ 0.939, which exceeds the value 0.721 of the finite linear ramp of the same duration and width. The bound (21) limits the untransferred fraction to 0.061. A crystallite at $\beta=\pi/12$ has $w'=w_m/2$, so by (19) its adiabaticity at the crossing under the same sweep is 1.26.

For $T\to\infty$ at this width, (22) places the transfer at $\beta=\pi/4$ between 0.975 and 1. By (23), the powder efficiency of the model pair in this limit is at least 0.987.